# Fourth-power friction on a short-range scatterer in doped graphene: a numerical check

```python
"""
Result under test: a weak short-range scalar scatterer that keeps electrons in
their valley and moves slowly in the plane of doped graphene at T = 0 feels
    force = -gamma * v,   gamma = g u^2 kF^4 / (16 pi vF^2)      (hbar = 1)
Symbols: u = integral of the potential over the plane (eV A^2), kF = Fermi
wavevector (1/A), vF = Dirac velocity (hbar vF in eV A), g = 4 (spin, valley),
b = Gaussian range, V(r) = u exp(-r^2/2b^2)/(2 pi b^2), beta = speed / vF.
Friction divided by hbar is in 1/A^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import jv, yv, expit

g = 4
hbar_v = 6.0          # eV A, rough value for graphene
fermi_energy = 0.2    # eV
u = 10.0              # eV A^2
b = 3.0               # A
bond = 1.42           # A, rough value for graphene
ion_speed = 0.1       # A/fs
ion_mass_u = 40.0     # atomic mass units
decay_length = 1.0    # A, decay of u with height
kappa = 2.5           # mean dielectric constant around the sheet, rough
temperature = 300.0   # K

hbar_eVfs = const.hbar / const.e * 1e15
kF = fermi_energy / hbar_v


def friction_formula(k, strength):
    return g * strength**2 * k**4 / (16 * np.pi * hbar_v**2)


# ---------- finite range in the weak-scattering limit ----------
theta = 2 * np.pi * (np.arange(2000) + 0.5) / 2000


def range_factor(k, width):
    """Weak-scattering friction of the Gaussian over that of zero range."""
    weight = (1 - np.cos(theta)) * (1 + np.cos(theta)) / 2
    form = np.exp(-2 * (k * width)**2 * (1 - np.cos(theta)))
    return np.mean(weight * form) / 0.25


# ---------- radial Dirac equation: all orders in the potential ----------
def phase_shift(m, k, strength, width):
    def local_k(r):
        v = strength * np.exp(-r**2 / (2 * width**2)) / (2 * np.pi * width**2)
        return k - v / hbar_v

    def rhs(r, y):
        e = local_k(r)
        return [m / r * y[0] - e * y[1], e * y[0] - (m + 1) / r * y[1]]

    r0, r1 = 1e-3 * width, 9 * width
    if m >= 0:
        start = [1.0, local_k(r0) * r0 / (2 * (m + 1))]
    else:             # used for m = -1 only
        start = [-local_k(r0) * r0 / 2, 1.0]
    sol = solve_ivp(rhs, (r0, r1), start, method="DOP853",
                    rtol=1e-11, atol=1e-14)
    assert sol.success
    f, h = sol.y[:, -1]
    x = k * r1
    return np.arctan((f * jv(m + 1, x) - h * jv(m, x))
                     / (f * yv(m + 1, x) - h * yv(m, x)))


def friction_phases(k, strength, width):
    """density * kF * transport cross-section, from phase shifts."""
    d = [phase_shift(m, k, strength, width) for m in range(3)] + [0.0]
    # channels m and -m-1 have equal phase shifts, hence the factor 2
    cross = 2 / k * 2 * sum(np.sin(d[i] - d[i + 1])**2 for i in range(3))
    return g * k**2 / (4 * np.pi) * k * cross, cross


delta0 = phase_shift(0, kF, u, b)
assert abs(phase_shift(-1, kF, u, b) / delta0 - 1) < 1e-5
k_low = kF / 10
weak_ratio = friction_phases(k_low, 0.1, b)[0] / friction_formula(k_low, 0.1)
assert abs(weak_ratio - 1) < 3e-3
weak_gauss = (friction_phases(kF, 0.1, b)[0]
              / (friction_formula(kF, 0.1) * range_factor(kF, b)))
assert abs(weak_gauss - 1) < 3e-3
full, cross_full = friction_phases(kF, u, b)
born_gauss = friction_formula(kF, u) * range_factor(kF, b)
ratio_repulsive = full / born_gauss
ratio_attractive = friction_phases(kF, -u, b)[0] / born_gauss
assert abs(ratio_repulsive - 1) < 0.15 and abs(ratio_attractive - 1) < 0.15


def exponent(k):
    lo = friction_phases(k / 1.1, u, b)[0]
    hi = friction_phases(k * 1.1, u, b)[0]
    return np.log(hi / lo) / np.log(1.21)


exponent_low, exponent_example = exponent(k_low), exponent(kF)
assert abs(exponent_low - 4) < 0.03

# vertical motion: friction = (g/pi) sum (d delta/dz)^2 over all channels
du = 0.1
slopes = [(phase_shift(m, k_low, du, b) - phase_shift(m, k_low, -du, b))
          / (2 * du) for m in range(2)]
vertical_phases = g / np.pi * 2 * sum(s**2 for s in slopes)
vertical_formula = g * k_low**2 / (8 * np.pi * hbar_v**2)
assert abs(vertical_phases / vertical_formula - 1) < 3e-3
gamma_vertical = g * (u / decay_length)**2 * kF**2 / (8 * np.pi * hbar_v**2)


# ---------- finite speed: absorbed power with Pauli blocking ----------
def drag_from_power(beta, n=600):
    """Force in units u^2 kF^4 / vF, from the golden-rule power."""
    a = 2 * np.pi * np.arange(n) / n
    p, pp = a[:, None], a[None, :] + np.pi / n
    d_new = 1 - beta * np.cos(pp)
    r = (1 - beta * np.cos(p)) / d_new          # k'/k from energy balance
    lower = np.minimum(1.0, 1 / r)              # empty final state: k' > kF
    nodes, weights = np.polynomial.legendre.leggauss(4)
    total = np.zeros_like(r)
    for x, w in zip(nodes, weights):
        k = (1 + lower) / 2 + (1 - lower) / 2 * x
        total += w * (1 - lower) / 2 * k * (r * k) / d_new * (r * k - k)
    total *= (1 + np.cos(pp - p)) / 2
    power = g * 2 * np.pi / (2 * np.pi)**4 * total.sum() * (2 * np.pi / n)**2
    return power / beta


def drag_formula(beta):
    return (g * beta * (4 - beta**2)
            / (64 * np.pi * (1 - beta**2)**2.5))


for beta_test in (0.02, 0.3, 0.6):
    assert abs(drag_from_power(beta_test) / drag_formula(beta_test) - 1) < 2e-3
linear_ratio = drag_from_power(0.02) / (g * 0.02 / (16 * np.pi))
assert abs(linear_ratio - 1) < 3e-3
speed_03 = drag_from_power(0.3) / (g * 0.3 / (16 * np.pi))
v_fermi = hbar_v / hbar_eVfs
beta_ion = ion_speed / v_fermi
speed_factor = drag_formula(beta_ion) / (g * beta_ion / (16 * np.pi))
assert abs((speed_factor - 1) / (9 * beta_ion**2 / 4) - 1) < 0.01

# ---------- honeycomb lattice: no Dirac approximation ----------
hopping = 2 * hbar_v / (3 * bond)
s3 = np.sqrt(3)
lattice = bond * np.array([[1.5, s3 / 2], [1.5, -s3 / 2]])
recip = 2 * np.pi * np.linalg.inv(lattice).T
neighbours = bond * np.array([[1, 0], [-0.5, -s3 / 2], [-0.5, s3 / 2]])
tau_b = neighbours[0]
valley_k = np.array([0, 4 * np.pi / (3 * s3 * bond)])


def coupling(k):
    return -hopping * np.exp(1j * k @ neighbours.T).sum(axis=-1)


def contour(energy, valley, n):
    phi = 2 * np.pi * (np.arange(n) + 0.5) / n
    unit = np.stack([np.cos(phi), np.sin(phi)], axis=1)

    def band(rad):
        return abs(coupling(valley * valley_k + rad[:, None] * unit))

    rad = np.full(n, energy / hbar_v)
    for _ in range(10):
        slope = (band(rad + 1e-5) - band(rad - 1e-5)) / 2e-5
        rad = rad - (band(rad) - energy) / slope
    assert np.max(abs(band(rad) - energy)) < 1e-9
    k = valley * valley_k + rad[:, None] * unit
    h = coupling(k)
    weight = rad / slope * (2 * np.pi / n) / (2 * np.pi)**2
    return k, np.conj(h) / abs(h), weight


def lattice_friction(energy, width, n=36):
    """(small-q part, large-q part), averaged over scatterer positions."""
    rings = [contour(energy, s, n) for s in (1, -1)]
    small = large = 0.0
    for i, (k, c, w) in enumerate(rings):
        for j, (kk, cc, ww) in enumerate(rings):
            for n1 in range(-4, 5):
                for n2 in range(-4, 5):
                    shift = n1 * recip[0] + n2 * recip[1]
                    q = kk[None] - k[:, None] + shift
                    q2 = (q**2).sum(axis=-1)
                    amp = (1 + np.conj(cc)[None] * c[:, None]
                           * np.exp(1j * shift @ tau_b)) / 2
                    part = (2 * np.pi * w[:, None] * ww[None] * q2 / 2
                            * u**2 * np.exp(-q2 * width**2)
                            * abs(amp)**2).sum()
                    if i == j and n1 == 0 and n2 == 0:
                        small += part
                    else:
                        large += part
    return small, large


small_ex, large_ex = lattice_friction(fermi_energy, b)
small_fine, _ = lattice_friction(fermi_energy, b, 72)
mesh_shift = abs(small_fine / small_ex - 1)
assert mesh_shift < 1e-4
lattice_ratio = small_ex / born_gauss
assert abs(lattice_ratio - 1) < 0.02
e_low = 0.05
small_low, _ = lattice_friction(e_low, b)
k_small = e_low / hbar_v
assert abs(small_low / (friction_formula(k_small, u)
                        * range_factor(k_small, b)) - 1) < 3e-3
sharp = 0.5           # A, an atomically sharp scatterer for contrast
small_sharp, large_sharp = lattice_friction(fermi_energy, sharp)
_, large_half = lattice_friction(fermi_energy / 2, sharp)
sharp_exponent = np.log(large_sharp / large_half) / np.log(2)
assert abs(sharp_exponent - 2) < 0.05
assert large_ex / small_ex < 1e-4


# ---------- static screening by the sheet ----------
def polarization(x, n=20000):
    """Static response at q = x kF in units kF/vF, from its definition,
    in elliptic coordinates k, k' = (q/2)(cosh mu +- cos nu)."""
    nu = 2 * np.pi * (np.arange(n) + 0.5) / n
    c = np.cos(nu)

    def mu_of(y):
        return np.arccosh(np.maximum(1.0, y))

    def area(mu):
        return (np.sinh(2 * mu) / 2 - mu) / 2

    intra = (area(mu_of(2 / x + abs(c))) - area(mu_of(2 / x - abs(c)))) / abs(c)
    tail = np.pi / 2 - 2 * np.arctan(np.tanh(mu_of(2 / x - c) / 2))
    inter = 2 * np.sin(nu)**2 * tail
    return g / (4 * np.pi**2) * x / 4 * (intra + inter).sum() * 2 * np.pi / n


flat_value = g / (2 * np.pi)
for x_test in (0.4, 1.0, 1.8):
    assert abs(polarization(x_test) / flat_value - 1) < 1e-3
assert polarization(3.0) / flat_value > 1.05      # the plateau ends at 2 kF
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10     # eV A
alpha = coulomb / (kappa * hbar_v)
q_over_k = 2 * abs(np.sin(theta / 2))
epsilon = 1 + 2 * np.pi * alpha * flat_value / q_over_k
screen_factor = np.mean(np.sin(theta)**2 / 2 / epsilon**2) / 0.25

# ---------- temperature at fixed carrier density ----------
kT = const.k * temperature / const.e


def net_density(mu):
    def f(e):
        return e * (expit(-(e - mu) / kT) - expit(-(e + mu) / kT))
    return quad(f, 0, mu + 45 * kT, points=[mu], limit=200)[0]


mu_T = brentq(lambda m: net_density(m) - fermi_energy**2 / 2,
              0.02, 2 * fermi_energy)


def thermal_weight(e):
    y = (e - mu_T) / kT
    return expit(y) * expit(-y) / kT * e**4


thermal = quad(thermal_weight, mu_T - 45 * kT, mu_T + 45 * kT,
               points=[mu_T], limit=200)[0]
moments = (mu_T**4 + 2 * np.pi**2 * mu_T**2 * kT**2
           + 7 * np.pi**4 * kT**4 / 15)
assert abs(thermal / moments - 1) < 1e-6
thermal_factor = thermal / fermi_energy**4

# ---------- worked example ----------
gamma_h = friction_formula(kF, u)
gamma = gamma_h * hbar_eVfs
gamma_SI = gamma * const.e * 1e-15 / 1e-20
mass = ion_mass_u * const.atomic_mass
ion_energy = 0.5 * mass * (ion_speed * 1e5)**2 / const.e
density = g * kF**2 / (4 * np.pi)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("hbar vF (input)", hbar_v, "eV A")
show("Fermi energy (input)", fermi_energy, "eV")
show("strength u (input)", u, "eV A^2")
show("range b (input)", b, "A")
show("bond length (input)", bond, "A")
show("ion speed (input)", ion_speed, "A/fs")
show("ion mass (input)", ion_mass_u, "u")
show("peak potential", u / (2 * np.pi * b**2), "eV")
show("Fermi wavevector kF", kF, "1/A")
show("carrier density", density, "1/A^2")
show("carrier density, converted", density * 1e16, "1/cm^2")
show("kF b", kF * b)
show("density of states per flavour", kF / (2 * np.pi * hbar_v), "1/(eV A^2)")
show("friction / hbar", gamma_h, "1/A^2")
show("friction gamma", gamma, "eV fs/A^2")
show("friction gamma, converted", gamma_SI, "kg/s")
show("Dirac velocity", v_fermi, "A/fs")
show("beta = ion speed / Dirac velocity", beta_ion)
show("ion kinetic energy", ion_energy, "eV")
show("drag force", gamma * ion_speed, "eV/A")
show("velocity damping time M/gamma", mass / gamma_SI, "s")
show("phase shift m=0, all orders", delta0, "rad")
show("phase shift m=0, weak short-range formula", -u * kF / (4 * hbar_v), "rad")
show("transport cross-section, all orders", cross_full, "A")
show("transport cross-section, formula", u**2 * kF / (4 * hbar_v**2), "A")
show("weak-limit friction / formula at kF/10", weak_ratio, "", ".5f")
show("exponent of kF, all orders, at kF/10", exponent_low, "", ".4f")
show("exponent of kF, all orders, at kF", exponent_example, "", ".4f")
show("factor from finite range", range_factor(kF, b), "", ".4f")
show("factor from higher orders, u > 0", ratio_repulsive, "", ".4f")
show("factor from higher orders, u < 0", ratio_attractive, "", ".4f")
show("factor from ion speed, minus 1", speed_factor - 1)
show("drag / linear law at beta = 0.3", speed_03, "", ".4f")
show("hopping of the lattice model", hopping, "eV")
show("lattice / Dirac friction, small q", lattice_ratio, "", ".5f")
show("relative shift on doubling contour mesh", mesh_shift, "", ".1e")
show("valley wavevector K", valley_k[1], "1/A")
show("large-q / small-q friction at b", large_ex / small_ex, "", ".2e")
show("sharp scatterer range", sharp, "A")
show("large-q / small-q friction, sharp", large_sharp / small_sharp)
show("exponent of EF, large-q part, sharp", sharp_exponent, "", ".4f")
show("decay length of u with height (input)", decay_length, "A")
show("vertical / in-plane friction", gamma_vertical / gamma_h)
show("dielectric constant around sheet (input)", kappa)
show("Coulomb coupling alpha", alpha)
show("static response / plateau at q = kF", polarization(1.0) / flat_value)
show("static response / plateau at q = 3 kF", polarization(3.0) / flat_value)
show("factor if u is bare and screened", screen_factor)
show("temperature of use (input)", temperature, "K")
show("thermal energy", kT, "eV")
show("chemical potential at that temperature", mu_T, "eV")
show("factor from temperature, fixed density", thermal_factor, "", ".4f")
print("ALL CHECKS PASSED")
```

Output:

```
hbar vF (input): 6 eV A
Fermi energy (input): 0.2 eV
strength u (input): 10 eV A^2
range b (input): 3 A
bond length (input): 1.42 A
ion speed (input): 0.1 A/fs
ion mass (input): 40 u
peak potential: 0.1768 eV
Fermi wavevector kF: 0.03333 1/A
carrier density: 0.0003537 1/A^2
carrier density, converted: 3.537e+12 1/cm^2
kF b: 0.1
density of states per flavour: 0.0008842 1/(eV A^2)
friction / hbar: 2.729e-07 1/A^2
friction gamma: 1.796e-07 eV fs/A^2
friction gamma, converted: 2.878e-21 kg/s
Dirac velocity: 9.116 A/fs
beta = ion speed / Dirac velocity: 0.01097
ion kinetic energy: 20.73 eV
drag force: 1.796e-08 eV/A
velocity damping time M/gamma: 2.308e-05 s
phase shift m=0, all orders: -0.01353 rad
phase shift m=0, weak short-range formula: -0.01389 rad
transport cross-section, all orders: 0.02176 A
transport cross-section, formula: 0.02315 A
weak-limit friction / formula at kF/10: 0.99972
exponent of kF, all orders, at kF/10: 3.9929
exponent of kF, all orders, at kF: 3.9335
factor from finite range: 0.9802
factor from higher orders, u > 0: 0.9590
factor from higher orders, u < 0: 1.0482
factor from ion speed, minus 1: 0.0002708
drag / linear law at beta = 0.3: 1.2374
hopping of the lattice model: 2.817 eV
lattice / Dirac friction, small q: 1.00475
relative shift on doubling contour mesh: 1.8e-12
valley wavevector K: 1.703 1/A
large-q / small-q friction at b: 6.77e-08
sharp scatterer range: 0.5 A
large-q / small-q friction, sharp: 1.178e+04
exponent of EF, large-q part, sharp: 2.0034
decay length of u with height (input): 1 A
vertical / in-plane friction: 1800
dielectric constant around sheet (input): 2.5
Coulomb coupling alpha: 0.96
static response / plateau at q = kF: 1
static response / plateau at q = 3 kF: 1.258
factor if u is bare and screened: 0.06949
temperature of use (input): 300 K
thermal energy: 0.02585 eV
chemical potential at that temperature: 0.1944 eV
factor from temperature, fixed density: 1.2175
ALL CHECKS PASSED
```
